**White-Bird potential tested against the discretized PBE energy**

The program tests that $v=f_n-\mathbf D\cdot(2f_\sigma\mathbf Dn)$ is the derivative $(N/\Omega)\,\partial E/\partial n_j$ of the grid energy $E=(\Omega/N)\sum_i f(n_i,\sigma_i)$. Here $n_i$ is the density at $N$ mesh points in a cell of volume $\Omega$, $\mathbf D$ is the FFT gradient and $\sigma_i=|(\mathbf Dn)_i|^2$. It asserts agreement with complex-step derivatives at all 120 points of a coarse oblique mesh, where the largest error is $2.7\times10^{-7}$ eV; the expanded continuum potential errs there by up to 1.6 eV. Further assertions cover the antisymmetry of $\mathbf D$, the transpose rule for a one-sided difference, and the mesh size at which aliasing of the flux sets in. In a self-consistent two-electron model, the force matches the energy slope to $7\times10^{-7}$ eV/nm with the White-Bird potential and misses it by 0.11 eV/nm with the expanded one. For the valence density of ammonia on four meshes, the White-Bird slope of $E$ along a bond stretch is right to about $3\times10^{-6}$ eV/nm, while the expanded potential errs by 6.5 to 1.3 eV/nm. The output also shows that an egg-box energy remains. It gives the energy change for a single half-step shift on each mesh, which does not measure the full egg-box amplitude or its trend with mesh refinement.

## Check in Python

```python
"""
Result under test: for the discretized gradient-corrected energy
    E = (volume/points) * sum_i f(n_i, sigma_i),  sigma_i = |(D n)_i|^2,
the White-Bird potential
    v = df/dn - D.(2 df/dsigma D n)
is the exact derivative (points/volume) dE/dn_j on any finite FFT grid.
n: density at grid points, D: FFT gradient, f: PBE energy per volume.
"Expanded" is the continuum potential with the divergence worked out by the
product rule, using second derivatives of n. Atomic units inside;
eV and nm in the output. Derivatives of E are taken by complex steps.
"""
import numpy as np
from scipy import constants as sc
from pyscf import gto, dft
from pyscf.dft import libxc

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9      # nm
SLOPE = HARTREE / BOHR                                   # eV/nm
STEP = 1e-20                                             # complex step
AXES = (1, 2, 3)


def make_wavevectors(cell, shape):
    """Reciprocal vectors with the unpaired Nyquist index set to zero."""
    indices = []
    for size in shape:
        m = np.fft.fftfreq(size) * size
        if size % 2 == 0:
            m[size // 2] = 0.0
        indices.append(m)
    mesh = np.array(np.meshgrid(*indices, indexing="ij"))
    reciprocal = 2 * np.pi * np.linalg.inv(cell).T
    return np.einsum("aijk,ac->cijk", mesh, reciprocal)


def gradient(field, G):
    # real and imaginary parts are transformed apart, so that the tiny
    # imaginary part of a complex step is not lost in rounding
    if np.iscomplexobj(field):
        return gradient(field.real, G) + 1j * gradient(field.imag, G)
    return np.fft.ifftn(1j * G * np.fft.fftn(field), axes=AXES).real


def divergence(vector, G):
    transformed = np.fft.fftn(vector, axes=AXES)
    return np.fft.ifftn((1j * G * transformed).sum(0)).real


def pbe_energy_density(n, sigma):
    """Closed-shell PBE, coded here from its definition."""
    kappa, beta = 0.804, 0.06672455060314922
    mu = beta * np.pi**2 / 3
    gamma = (1 - np.log(2)) / np.pi**2
    kf = (3 * np.pi**2 * n) ** (1 / 3)
    s2 = sigma / (4 * kf**2 * n**2)
    enhancement = 1 + kappa - kappa / (1 + mu * s2 / kappa)
    exchange = -0.75 * (3 / np.pi) ** (1 / 3) * n ** (4 / 3) * enhancement
    rs = (3 / (4 * np.pi * n)) ** (1 / 3)
    root = np.sqrt(rs)
    q = 2 * gamma * (7.5957 * root + 3.5876 * rs
                     + 1.6382 * rs * root + 0.49294 * rs**2)
    ec = -2 * gamma * (1 + 0.21370 * rs) * np.log1p(1 / q)
    t2 = np.pi * sigma / (16 * kf * n**2)
    a = beta / gamma / np.expm1(-ec / gamma)
    ratio = (1 + a * t2) / (1 + a * t2 + (a * t2) ** 2)
    h = gamma * np.log1p(beta / gamma * t2 * ratio)
    return exchange + n * (ec + h)


def xc_energy(n, G, volume):
    g = gradient(n, G)
    return volume / n.size * pbe_energy_density(n, (g * g).sum(0)).sum()


def partials(n, g):
    """f_n, f_sigma, f_n_sigma, f_sigma_sigma of PBE from libxc."""
    rho = np.ascontiguousarray(np.vstack([n.reshape(1, -1),
                                          g.reshape(3, -1)]))
    result = libxc.eval_xc("pbe,pbe", rho, spin=0, deriv=2)
    first, second = result[1], result[2]
    return [np.asarray(p).reshape(n.shape)
            for p in (first[0], first[1], second[1], second[2])]


def potentials(n, G):
    """White-Bird potential and expanded continuum potential."""
    g = gradient(n, G)
    fn, fs, fns, fss = partials(n, g)
    white_bird = fn - divergence(2 * fs * g, G)
    grad_sigma = 2 * sum(g[b] * gradient(g[b], G) for b in range(3))
    grad_fs = fns * g + fss * grad_sigma
    expanded = fn - 2 * (fs * divergence(g, G) + (grad_fs * g).sum(0))
    return white_bird, expanded


# ---- every grid derivative on a coarse oblique grid ----------------------
rng = np.random.default_rng(4)
cell = np.array([[5.0, 0.0, 0.0], [1.2, 4.6, 0.0], [0.7, 0.9, 4.2]])
shape = (6, 5, 4)
volume = abs(np.linalg.det(cell))
G = make_wavevectors(cell, shape)
n = 0.1 + 0.3 * rng.random(shape)
exact = np.zeros(shape)
matrix = np.zeros((3, n.size, n.size))
for j, index in enumerate(np.ndindex(shape)):
    unit = np.zeros(shape)
    unit[index] = 1.0
    matrix[:, :, j] = gradient(unit, G).reshape(3, -1)
    shifted = xc_energy(n + 1j * STEP * unit, G, volume)
    exact[index] = n.size / volume * shifted.imag / STEP
white_bird, expanded = potentials(n, G)
error_wb = abs(white_bird - exact).max()
error_ex = abs(expanded - exact).max()
asymmetry = abs(matrix + matrix.transpose(0, 2, 1)).max()
assert asymmetry < 1e-12
# tolerance allows for rounded functional constants in the two codings
assert error_wb < 1e-7
assert error_ex > 1e-3
print("COARSE OBLIQUE GRID, random density")
print(f"grid points: {n.size}")
print(f"largest |D + D^T|: {asymmetry:.1e} 1/bohr")
print(f"largest |v| exact: {abs(exact).max() * HARTREE:.3f} eV")
print(f"White-Bird, largest error: {error_wb * HARTREE:.1e} eV")
print(f"expanded, largest error: {error_ex * HARTREE:.3f} eV")

# ---- one-sided difference: the transpose is what matters -----------------
size, spacing = 9, 0.6
forward = (np.roll(np.eye(size), 1, axis=1) - np.eye(size)) / spacing
line = 0.1 + 0.3 * rng.random(size)
slope_line = forward @ line
g_line = np.zeros((3, size))
g_line[0] = slope_line
fn, fs, _, _ = partials(line, g_line)
exact_line = np.zeros(size)
for j in range(size):
    trial = line.astype(complex)
    trial[j] += 1j * STEP
    trial_slope = forward @ trial.real + 1j * (forward @ trial.imag)
    exact_line[j] = pbe_energy_density(trial, trial_slope**2).sum().imag / STEP
flux = 2 * fs * slope_line
error_transpose = abs(fn + forward.T @ flux - exact_line).max()
error_minus = abs(fn - forward @ flux - exact_line).max()
assert error_transpose < 1e-7 and error_minus > 1e-3
print("ONE-SIDED DIFFERENCE")
print(f"error with transpose: {error_transpose * HARTREE:.1e} eV")
print(f"error with minus D: {error_minus * HARTREE:.3f} eV")


# ---- aliasing of the flux is the cause of the disagreement ---------------
def cubic_disagreement(size):
    """f = n*sigma, density with harmonics up to 3 on a 2*pi period."""
    x = 2 * np.pi * np.arange(size).reshape(-1, 1, 1) / size
    waves = make_wavevectors(np.diag([2 * np.pi, 1.0, 1.0]), (size, 1, 1))
    density = 2 + np.cos(x) + 0.5 * np.sin(3 * x)
    g = gradient(density, waves)
    sigma = (g * g).sum(0)
    discrete = sigma - divergence(2 * density * g, waves)
    product_rule = -sigma - 2 * density * divergence(g, waves)
    return abs(discrete - product_rule).max()


gap_12, gap_13 = cubic_disagreement(12), cubic_disagreement(13)
assert gap_13 < 1e-11 and gap_12 > 0.1
print("ALIASING TEST, f = n*sigma, harmonics up to 3")
print(f"disagreement, 12 points: {gap_12:.3f} (model units)")
print(f"disagreement, 13 points: {gap_13:.1e} (model units)")

# ---- self-consistent plane-wave model: force against energy slope --------
length, width, points, highest = 6.0, 3.0, 13, 3
model_volume = length * width**2
weight = model_volume / points
model_G = make_wavevectors(np.diag([length, width, width]), (points, 1, 1))
x = length * np.arange(points) / points
orders = np.arange(-highest, highest + 1)
waves = np.exp(2j * np.pi * np.outer(x, orders) / length)
waves = waves / np.sqrt(model_volume)
kinetic = 0.5 * (2 * np.pi * orders / length) ** 2
DEPTH_FIXED, DEPTH_MOVING = 0.8, 0.5


def well(center):
    return -np.exp(2 * (np.cos(2 * np.pi * (x - center) / length) - 1))


def self_consistent(center, choice):
    """choice 0: White-Bird, 1: expanded. Returns energy and force."""
    external = DEPTH_FIXED * well(0.0) + DEPTH_MOVING * well(center)
    density = np.full(points, 2 / model_volume)
    for _ in range(600):
        v_xc = potentials(density.reshape(-1, 1, 1), model_G)[choice].ravel()
        local = weight * waves.conj().T @ ((external + v_xc)[:, None] * waves)
        _, vectors = np.linalg.eigh(np.diag(kinetic) + local)
        orbital = vectors[:, 0]
        new = 2 * abs(waves @ orbital) ** 2
        change = abs(new - density).max()
        density = 0.5 * density + 0.5 * new
        if change < 1e-12:
            break
    assert change < 1e-12
    energy = (2 * (kinetic * abs(orbital) ** 2).sum()
              + weight * (external * new).sum()
              + xc_energy(new.reshape(-1, 1, 1), model_G, model_volume))
    angle = 2 * np.pi * (x - center) / length
    d_well = well(center) * 2 * np.sin(angle) * 2 * np.pi / length
    return energy, -weight * DEPTH_MOVING * (new * d_well).sum()


center, move = 2.0, 0.02
model_energy, model_force, mismatch = [], [], []
for choice in (0, 1):
    energy, force = self_consistent(center, choice)
    e = {k: self_consistent(center + k * move, choice)[0]
         for k in (-2, -1, 1, 2)}
    slope = (8 * (e[1] - e[-1]) - (e[2] - e[-2])) / (12 * move)
    model_energy.append(energy)
    model_force.append(force)
    mismatch.append(abs(force + slope))
assert mismatch[0] < 1e-7            # finite-difference error of the slope
assert mismatch[1] > 20 * mismatch[0]
energy_excess = model_energy[1] - model_energy[0]
assert energy_excess > 0
print("SELF-CONSISTENT MODEL, two wells, two electrons")
print(f"period {length * BOHR:.4f} nm, width {width * BOHR:.4f} nm")
print(f"well depths: {DEPTH_FIXED * HARTREE:.2f}, "
      f"{DEPTH_MOVING * HARTREE:.2f} eV; distance {center * BOHR:.4f} nm")
print(f"grid points: {points}; plane waves: {len(orders)}")
print(f"force, White-Bird: {model_force[0] * SLOPE:.5f} eV/nm")
print(f"force + dE/dx, White-Bird: {mismatch[0] * SLOPE:.1e} eV/nm")
print(f"force + dE/dx, expanded: {mismatch[1] * SLOPE:.1e} eV/nm (sizes)")
print(f"energy excess, expanded: {energy_excess * HARTREE * 1e6:.3g} micro-eV")

# ---- ammonia on FFT meshes -----------------------------------------------
BOND, ANGLE, STRETCH = 0.102, 107.0, 0.001               # nm, degree, nm


def ammonia(bond_nm):
    """PBE valence orbitals, nitrogen at the origin."""
    r = bond_nm / BOHR
    sine = 2 / np.sqrt(3) * np.sin(np.radians(ANGLE) / 2)
    atoms = [("N", (0.0, 0.0, 0.0))]
    for k in range(3):
        phi = 2 * np.pi * k / 3
        atoms.append(("H", (r * sine * np.cos(phi), r * sine * np.sin(phi),
                            -r * np.sqrt(1 - sine**2))))
    mol = gto.M(atom=atoms, unit="Bohr", basis="ccecpccpvdz", ecp="ccecp",
                verbose=0)
    mf = dft.RKS(mol)
    mf.xc = "pbe,pbe"
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mol, mf.mo_coeff[:, mf.mo_occ > 0], float(np.real(mf.get_veff().exc))


def grid_density(molecule, box, mesh, shift=0.0):
    axis = box * np.arange(mesh) / mesh - box / 2
    coords = np.array(np.meshgrid(axis + shift, axis, axis, indexing="ij"))
    coords = np.ascontiguousarray(coords.reshape(3, -1).T)
    orbitals = molecule[0].eval_gto("GTOval_sph", coords) @ molecule[1]
    # the small uniform part keeps every density positive
    return (2 * (orbitals**2).sum(1) + 1e-10).reshape(mesh, mesh, mesh)


normal, stretched = ammonia(BOND), ammonia(BOND + STRETCH)


def stretch_slopes(box_nm, mesh):
    box = box_nm / BOHR
    waves_3d = make_wavevectors(np.eye(3) * box, (mesh,) * 3)
    density = grid_density(normal, box, mesh)
    change = grid_density(stretched, box, mesh) - density
    change /= STRETCH / BOHR
    complex_energy = xc_energy(density + 1j * STEP * change, waves_3d, box**3)
    wb, ex = potentials(density, waves_3d)
    dv = box**3 / mesh**3
    lda = libxc.eval_xc("lda,pw", density.ravel(), spin=0, deriv=1)[1][0]
    return {"energy": complex_energy.real,
            "exact": complex_energy.imag / STEP,
            "wb": dv * (wb * change).sum(), "ex": dv * (ex * change).sum(),
            "lda": dv * (np.asarray(lda) * change.ravel()).sum(),
            "rms": np.sqrt((density * (wb - ex) ** 2).sum() / density.sum()),
            "electrons": dv * density.sum(), "face": density[0].max(),
            "waves": waves_3d}


BOX = 0.8
print("AMMONIA, PBE, ccECP, cc-pVDZ")
print(f"N-H {BOND:.3f} nm, H-N-H {ANGLE:.1f} deg, "
      f"stretch {STRETCH:.3f} nm, box {BOX:.1f} nm")
cases = {}
for mesh in (32, 40, 48, 64):
    case = stretch_slopes(BOX, mesh)
    box = BOX / BOHR
    moved = grid_density(normal, box, mesh, shift=0.5 * box / mesh)
    case["egg"] = xc_energy(moved, case.pop("waves"), box**3) - case["energy"]
    cases[mesh] = case
    cutoff = 0.5 * (np.pi * mesh / box) ** 2 * HARTREE
    wb_error = abs(case["wb"] - case["exact"])
    # tolerance covers constants and low-density handling in libxc
    assert wb_error < 2e-6
    print(f"mesh {mesh}^3: spacing {BOX / mesh:.4f} nm, "
          f"density cutoff {cutoff:.0f} eV")
    print(f"  slope of E_xc: {case['exact'] * SLOPE:.4f} eV/nm")
    print(f"  White-Bird error: {wb_error * SLOPE:.1e} eV/nm")
    print(f"  expanded error: {(case['ex'] - case['exact']) * SLOPE:.2e} eV/nm")
    print(f"  rms potential difference: {case['rms'] * HARTREE * 1e3:.3g} meV")
    print(f"  egg-box, half-step shift: {case['egg'] * HARTREE * 1e3:.3g} meV")

coarse, fine = cases[32], cases[64]
assert (abs(coarse["ex"] - coarse["exact"])
        > 10 * abs(coarse["wb"] - coarse["exact"]))
assert fine["rms"] < coarse["rms"]
assert abs(fine["egg"]) < abs(coarse["egg"])
assert abs(fine["electrons"] - 8) < 2e-3
assert abs(fine["energy"] - normal[2]) < 0.01
large = stretch_slopes(1.0, 50)          # same spacing as mesh 40 in 0.8 nm
box_effect = large["exact"] - cases[40]["exact"]
print(f"E_xc, mesh 64^3: {fine['energy'] * HARTREE:.4f} eV")
print(f"E_xc, atom-centred grid: {normal[2] * HARTREE:.4f} eV")
print(f"electrons in box, mesh 64^3: {fine['electrons']:.6f}")
print(f"largest density on x face: {fine['face'] / BOHR**3:.2e} nm^-3")
print(f"slope change, 1.0 nm box: {box_effect * SLOPE:.2e} eV/nm")
print(f"LDA slope, same density: {fine['lda'] * SLOPE:.4f} eV/nm")
print("all good")
```

It prints:

```
COARSE OBLIQUE GRID, random density
grid points: 120
largest |D + D^T|: 2.2e-16 1/bohr
largest |v| exact: 22.393 eV
White-Bird, largest error: 2.7e-07 eV
expanded, largest error: 1.625 eV
ONE-SIDED DIFFERENCE
error with transpose: 2.1e-07 eV
error with minus D: 0.232 eV
ALIASING TEST, f = n*sigma, harmonics up to 3
disagreement, 12 points: 4.500 (model units)
disagreement, 13 points: 3.8e-14 (model units)
SELF-CONSISTENT MODEL, two wells, two electrons
period 0.3175 nm, width 0.1588 nm
well depths: 21.77, 13.61 eV; distance 0.1058 nm
grid points: 13; plane waves: 7
force, White-Bird: -113.26371 eV/nm
force + dE/dx, White-Bird: 6.7e-07 eV/nm
force + dE/dx, expanded: 1.1e-01 eV/nm (sizes)
energy excess, expanded: 28.1 micro-eV
AMMONIA, PBE, ccECP, cc-pVDZ
N-H 0.102 nm, H-N-H 107.0 deg, stretch 0.001 nm, box 0.8 nm
mesh 32^3: spacing 0.0250 nm, density cutoff 602 eV
  slope of E_xc: 329.7985 eV/nm
  White-Bird error: 2.9e-06 eV/nm
  expanded error: 6.51e+00 eV/nm
  rms potential difference: 5.27e+04 meV
  egg-box, half-step shift: 12.7 meV
mesh 40^3: spacing 0.0200 nm, density cutoff 940 eV
  slope of E_xc: 332.4023 eV/nm
  White-Bird error: 2.9e-06 eV/nm
  expanded error: 4.22e+00 eV/nm
  rms potential difference: 3.31e+04 meV
  egg-box, half-step shift: -0.996 meV
mesh 48^3: spacing 0.0167 nm, density cutoff 1354 eV
  slope of E_xc: 331.1155 eV/nm
  White-Bird error: 3.0e-06 eV/nm
  expanded error: 4.16e+00 eV/nm
  rms potential difference: 2.85e+04 meV
  egg-box, half-step shift: 34.9 meV
mesh 64^3: spacing 0.0125 nm, density cutoff 2407 eV
  slope of E_xc: 331.8922 eV/nm
  White-Bird error: 3.0e-06 eV/nm
  expanded error: 1.29e+00 eV/nm
  rms potential difference: 9.89e+03 meV
  egg-box, half-step shift: 9.39 meV
E_xc, mesh 64^3: -98.9158 eV
E_xc, atom-centred grid: -98.8979 eV
electrons in box, mesh 64^3: 7.999768
largest density on x face: 5.55e-03 nm^-3
slope change, 1.0 nm box: 1.17e-01 eV/nm
LDA slope, same density: 324.0741 eV/nm
all good
```
